## Problem: boron clustering fed by an end-of-range band

A preamorphizing self-implant into a boron-doped silicon layer leaves a band of excess self-interstitials beyond the former amorphous–crystalline interface. The wafer is annealed at 750 °C. While the band dissolves, it holds the interstitial supersaturation in the boron layer at a uniform value

$$S=\frac{C_I}{C_I^*},$$

where $C_I$ is the concentration of free interstitials and $C_I^*$ is its value in equilibrium with the host crystal. The layer is a model system with the following data.

| Quantity | Symbol | Value | Status |
|---|---|---|---|
| Anneal temperature | $T$ | 750 °C | given |
| Total boron concentration | $C_T$ | 10²⁰ $\mathrm{cm^{-3}}$ | given |
| Thickness of the boron layer | $d$ | 20 nm | given |
| Supersaturation held by the band | $S$ | 1000 | assumed |
| Density of lattice sites | $N_s$ | 5 × 10²² $\mathrm{cm^{-3}}$ | assumed |
| Free-energy gain per $\mathrm{B_3I}$ cluster at $T$ | $G_b$ | 0.70 eV | assumed |
| Plus-one interstitial dose of the band | $Q_1$ | 10¹⁴ $\mathrm{cm^{-2}}$ | assumed |

**Premises and conventions**

- All boron is substitutional before the anneal. Boron outside clusters stays substitutional and counts as active; its concentration is $C_B$. Clustered boron counts as inactive.
- A cluster $\mathrm{B}_n\mathrm{I}_m$ contains $n$ boron atoms and $m$ excess interstitials. The model contains one cluster species, $\mathrm{B_3I}$.
- Boron, interstitials and clusters are dilute, form ideal solutions and are in local equilibrium. The equilibrium constant does not depend on the carrier concentration.
- $G_b$ is the standard free energy released when a cluster forms from $n$ dispersed boron atoms and $m$ interstitials taken at $S=1$. The standard state of boron and of clusters is one per lattice site.
- The plus-one dose counts one excess interstitial for each implanted ion that stops beyond the former interface.

**Questions**

(a) Derive the mass-action law for $n\mathrm{B}+m\mathrm{I}\rightleftharpoons\mathrm{B}_n\mathrm{I}_m$ and compute its constant $K$ for $\mathrm{B_3I}$.

(b) Derive the active concentration $C_\text{on}$ at which half of the boron is clustered, and its dependence on $S$. Evaluate it.

(c) Find the active concentration and the clustered fraction in the layer.

(d) Find the interstitial dose stored in the clusters and the part of the plus-one dose that remains free of boron.

(e) At which supersaturation is half of this layer's boron clustered? What remains clustered when $S$ has fallen to 1?

(f) By which factor does $C_\text{on}$ change if $G_b$ is smaller by 0.10 eV? Is more than half of the boron still clustered at $S$ = 1000?

## Solution

### (a) Mass-action law

For dilute ideal solutions the chemical potentials are

$$\mu_B=\mu_B^\circ+k_BT\ln\frac{C_B}{N_s},\qquad \mu_I=\mu_I^*+k_BT\ln S,$$

$$\mu_c=\mu_c^\circ+k_BT\ln\frac{[\mathrm{B}_n\mathrm{I}_m]}{N_s}.$$

Here $\mu_I^*$ is the interstitial's chemical potential at $S=1$. Local equilibrium requires $n\mu_B+m\mu_I=\mu_c$. With $G_b=n\mu_B^\circ+m\mu_I^*-\mu_c^\circ$ this becomes

$$\ln\frac{[\mathrm{B}_n\mathrm{I}_m]}{N_s}=n\ln\frac{C_B}{N_s}+m\ln S+\frac{G_b}{k_BT}.$$

Exponentiation gives

$$[\mathrm{B}_n\mathrm{I}_m]=K\,C_B^{\,n}S^m,\qquad K=N_s^{\,1-n}\,e^{G_b/k_BT}.$$

The constant has the unit of volume to the power $n-1$, which is $\mathrm{cm^6}$ for $n=3$.

The absolute temperature is (750 + 273.15) K = 1023.15 K, so $k_BT$ = 0.08817 eV. Then

$K$ = (5 × 10²² $\mathrm{cm^{-3}}$)$^{-2}$ × exp(0.70 eV / 0.08817 eV) = **1.12 × 10⁻⁴² $\mathrm{cm^6}$**.

### (b) Clustering onset

Each cluster holds $n$ boron atoms, so conservation of boron reads

$$C_T=C_B+nK\,C_B^{\,n}S^m.$$

The ratio of clustered to active boron is

$$\frac{C_T-C_B}{C_B}=nK S^m C_B^{\,n-1}.$$

For $n\ge 2$ this ratio rises with $C_B$. It equals 1, which means that half of the boron is clustered, at

$$\boxed{C_\text{on}=\left(nKS^m\right)^{-1/(n-1)}}$$

This is the active concentration at onset. The total boron concentration at the same point is $2C_\text{on}$.

The dependence on supersaturation follows from the logarithm:

$$\frac{\partial\ln C_\text{on}}{\partial\ln S}=-\frac{m}{n-1}.$$

For $\mathrm{B_3I}$, with $n=3$ and $m=1$, the onset is

$$C_\text{on}=\frac{1}{\sqrt{3KS}}\propto S^{-1/2}.$$

At $S$ = 1000:

$C_\text{on}$ = (3 × 1.12 × 10⁻⁴² $\mathrm{cm^6}$ × 1000)$^{-1/2}$ = **1.72 × 10¹⁹ $\mathrm{cm^{-3}}$**.

The corresponding total concentration is 3.45 × 10¹⁹ $\mathrm{cm^{-3}}$. At $S=1$ the onset would be 5.45 × 10²⁰ $\mathrm{cm^{-3}}$. The band therefore lowers the onset by the factor $\sqrt S$ = 31.6.

### (c) Active concentration and clustered fraction

Scale both concentrations by the onset value:

$$u=\frac{C_B}{C_\text{on}},\qquad r=\frac{C_T}{C_\text{on}}.$$

Since $3KS\,C_\text{on}^2=1$, the conservation law becomes

$$u+u^3=r.$$

The left side rises with $u$, so there is one positive root. The substitution $u=(2/\sqrt3)\sinh\theta$ and the identity $\sinh3\theta=3\sinh\theta+4\sinh^3\theta$ turn the cubic into

$$\frac{2}{3\sqrt3}\sinh3\theta=r.$$

Hence

$$u=\frac{2}{\sqrt3}\sinh\left[\frac13\operatorname{arsinh}\left(\frac{3\sqrt3}{2}\,r\right)\right].$$

The clustered fraction is

$$f=\frac{u^3}{u+u^3}=\frac{u^2}{1+u^2}.$$

For the layer,

$r$ = 10²⁰ $\mathrm{cm^{-3}}$ / 1.72 × 10¹⁹ $\mathrm{cm^{-3}}$ = 5.80, which gives $u$ = 1.61.

The active concentration is

$C_B=uC_\text{on}$ = **2.78 × 10¹⁹ $\mathrm{cm^{-3}}$**,

and the clustered fraction is $f$ = **72.2 %**. More than half of the boron is inactive, in agreement with $C_T>2C_\text{on}$.

### (d) Interstitial budget

One cluster stores $m$ interstitials and binds $n$ boron atoms. Each clustered boron atom therefore accounts for $m/n$ stored interstitials, and the stored dose is

$$Q_\text{st}=\frac{m}{n}\,(C_T-C_B)\,d=\frac{m}{n}\,f\,C_T\,d.$$

With $m/n=1/3$ and $d$ = 2.00 × 10⁻⁶ cm,

$Q_\text{st}$ = (1/3) × 7.22 × 10¹⁹ $\mathrm{cm^{-3}}$ × 2.00 × 10⁻⁶ cm = **4.81 × 10¹³ $\mathrm{cm^{-2}}$**.

The part of the plus-one dose that is not bound to boron is

$$Q_\text{free}=Q_1-Q_\text{st}.$$

$Q_\text{free}$ = 10¹⁴ $\mathrm{cm^{-2}}$ − 4.81 × 10¹³ $\mathrm{cm^{-2}}$ = **5.19 × 10¹³ $\mathrm{cm^{-2}}$**.

Clustering thus ties up 48.1 % of the plus-one dose. The remainder includes interstitials still in the band, mobile interstitials and those already lost to sinks.

Because $f<1$, the stored dose cannot exceed $C_Td/3$ = 6.67 × 10¹³ $\mathrm{cm^{-2}}$. This bound lies below $Q_1$, so the initial plus-one dose can cover the storage at any supersaturation in this model.

### (e) Half clustering and the return to $S=1$

At half clustering $C_B=C_\text{on}=C_T/2$. Setting $1/\sqrt{3KS_{1/2}}=C_T/2$ gives

$$S_{1/2}=\frac{4}{3K C_T^2}.$$

$S_{1/2}$ = 4 / [3 × 1.12 × 10⁻⁴² $\mathrm{cm^6}$ × (10²⁰ $\mathrm{cm^{-3}}$)²] = **119**.

The formulas of parts (b) to (d), evaluated at four supersaturations, give:

| $S$ | $C_\text{on}$ ($\mathrm{cm^{-3}}$) | $C_B$ ($\mathrm{cm^{-3}}$) | $f$ (%) | $Q_\text{st}$ ($\mathrm{cm^{-2}}$) |
|---|---|---|---|---|
| 1 | 5.45 × 10²⁰ | 9.69 × 10¹⁹ | 3.07 | 2.04 × 10¹² |
| 10 | 1.72 × 10²⁰ | 8.17 × 10¹⁹ | 18.3 | 1.22 × 10¹³ |
| 100 | 5.45 × 10¹⁹ | 5.22 × 10¹⁹ | 47.8 | 3.19 × 10¹³ |
| 1000 | 1.72 × 10¹⁹ | 2.78 × 10¹⁹ | 72.2 | 4.81 × 10¹³ |

If local equilibrium is maintained while $S$ falls from 1000 to 1, the clustered fraction drops to **3.07 %**. The active concentration rises to 9.69 × 10¹⁹ $\mathrm{cm^{-3}}$. The dissolving clusters return

4.81 × 10¹³ $\mathrm{cm^{-2}}$ − 2.04 × 10¹² $\mathrm{cm^{-2}}$ = 4.61 × 10¹³ $\mathrm{cm^{-2}}$

of interstitials to the free population. Storage in clusters therefore delays the release of this dose until the supersaturation falls.

### (f) Sensitivity to the free-energy gain

Let $G_b$ decrease by $\delta$. Then $K$ is multiplied by $e^{-\delta/k_BT}$, and the onset formula gives

$$\frac{C_\text{on}'}{C_\text{on}}=\exp\left[\frac{\delta}{(n-1)k_BT}\right].$$

For $n=3$ the factor is

exp[0.10 eV / (2 × 0.08817 eV)] = **1.76**.

The onset at $S$ = 1000 moves up to 3.04 × 10¹⁹ $\mathrm{cm^{-3}}$.

The supersaturation for half clustering is proportional to $1/K$, so it is multiplied by the square of this factor and becomes 369. This value is below 1000. Since $r=C_T\sqrt{3KS}$ rises with $S$, and both $u$ and $f$ rise with $r$, **more than half of the boron is still clustered**.